Dear colleague,

When HCl at constant density meets fresh sulfuric acid in your Knudsen cell, the net uptake coefficient falls with time, because the acid surface fills and returns molecules to the gas. Below I derive that fall from stated premises. I then compare it with the resistor formula, which turns out to be too low at every t > 0 and to predict an intercept that late readings do not show.

PREMISES

(a) The acid is uncovered at t = 0. From then on the gas above it has the constant molar concentration n and the temperature T. The molecules that arrive have a Maxwellian velocity distribution, so kinetic theory gives the molar flux striking the surface as nc/4, with the mean speed c = (8kT/πm)^(1/2) and the molecular mass m.

(b) A constant fraction α of the striking molecules enters the liquid.

(c) The liquid is at rest, has the temperature T, fills the half-space x > 0 and contains no HCl at t = 0. N(x,t) is the total molar concentration of dissolved HCl, in whatever forms it takes. These forms are in equilibrium with one another, there is no irreversible loss, and N obeys Fick's law with one constant diffusion coefficient D.

(d) At equilibrium N = Hp, with a constant H and the partial pressure p = nRT. Hence N = Kn at equilibrium, where K = HRT is a pure number.

(e) Molecules leave the liquid at the rate k N(0,t) per unit area, and k does not depend on the gas above.

Let J(t) be the net flux into the liquid. The net uptake coefficient is the net flux divided by the striking flux:

γ(t) = J(t)/(nc/4).

THE BOUNDARY CONDITION

The net flux is what enters minus what leaves, J = αnc/4 − kN(0,t). At equilibrium J = 0 and N = Kn, so k = (αc/4)/K. Since k does not depend on the gas, this value also holds away from equilibrium:

J(t) = (αc/4) [n − N(0,t)/K].   (1)

In the liquid the same flux is carried away by diffusion:

∂N/∂t = D ∂²N/∂x²,   J(t) = −D ∂N/∂x at x = 0.   (2)

SOLUTION

Take the Laplace transform in time, with variable q and a hat on transformed quantities. Because N = 0 at t = 0, the diffusion equation becomes q N̂ = D ∂²N̂/∂x². Its solution that stays bounded for large x is

N̂ = B exp(−x (q/D)^(1/2)),

and (2) gives Ĵ = (qD)^(1/2) B. The transform of the constant n is n/q, so (1) becomes

(qD)^(1/2) B = (αc/4) (n/q − B/K).

Now define a time τ by

τ^(1/2) = 4HRT D^(1/2)/(αc),   a = τ^(−1/2).   (3)

Then (αc/4)/K = a D^(1/2). Solving for B and multiplying by (qD)^(1/2) gives Ĵ, and division by nc/4 gives

γ̂ = α / [√q (√q + a)].

To invert this, multiply numerator and denominator by √q − a:

γ̂/α = 1/(q − a²) − a/[√q (q − a²)].

The first term is the transform of exp(a²t). In the second, 1/√q is the transform of (πt)^(−1/2), so the convolution theorem gives

a ∫₀ᵗ exp(a²(t − u)) (πu)^(−1/2) du = exp(a²t) erf(a√t),

where the substitution v = a√u turns the integral into the error function. Subtracting, and using erfc = 1 − erf, we obtain

γ(t) = α exp(t/τ) erfc((t/τ)^(1/2)).   (4)

From here on I write s = (t/τ)^(1/2) and E(s) = exp(s²) erfc(s), so that γ = αE(s). Comparison with (1) shows what E means: N(0,t) = Kn [1 − E(s)], so E is the fraction by which the surface still falls short of saturation.

THE TWO LIMITS

At s = 0 we have E = 1 and γ = α. For s > 0, shift the variable in the integral that defines erfc, and then put w = 2sv:

E(s) = (2/√π) ∫₀^∞ exp(−v² − 2sv) dv = [1/(√π s)] ∫₀^∞ exp(−w − [w/(2s)]²) dw.   (5)

The last integral is smaller than 1 and tends to 1 as s grows. Hence E < 1/(√π s), and at long times γ approaches from below the value

γ_sol = α/(√π s) = 4HRT D^(1/2)/[c (πt)^(1/2)],   (6)

in which α has cancelled. This is also the coefficient of a surface saturated from the start. With N(0,t) = Kn for all t > 0, B = Kn/q and Ĵ = Kn (D/q)^(1/2), so J = Kn [D/(πt)]^(1/2), and division by nc/4 gives (6).

THE RESISTOR FORM

Adding the resistances 1/α and 1/γ_sol gives

1/γ_R = 1/α + c (πt)^(1/2)/(4HRT D^(1/2)),   that is   γ_R = α/(1 + √π s).   (7)

This sum is an approximation: γ_sol belongs to a surface saturated since t = 0, whereas the surface here fills gradually. To compare (7) with (4), consider the gap

Δ(s) = α/γ − α/γ_sol = 1/E(s) − √π s.

The resistor form sets Δ = 1 at all times. The true gap starts at Δ(0) = 1 and is positive, because E < 1/(√π s). I now show that it falls steadily to zero.

Differentiating E gives E′ = 2sE − 2/√π, and therefore

Δ′ = [2/√π − 2sE − √π E²]/E².

The bracket is negative exactly when E exceeds the positive root of the quadratic, which is

L(s) = (r − s)/√π,   r = (s² + 2)^(1/2).

So we need E > L. From the equation for E′,

d/ds [e^(−s²) (E − L)] = e^(−s²) [2sL − 2/√π − L′]
= e^(−s²) [2s³ + 3s − (2s² + 1) r]/(√π r).

The square of 2s³ + 3s is smaller by 2 than the square of (2s² + 1) r, so the right-hand side is negative. Thus e^(−s²)(E − L) decreases. It tends to zero at large s, since E and L are bounded, so it is positive at every finite s. This proves E > L and Δ′ < 0. It also bounds the gap, because 1/E < 1/L = √π (r + s)/2:

0 < Δ(s) < √π (r − s)/2 = √π/(r + s) < √π/(2s).   (8)

For every t > 0 we therefore have Δ < 1, and the resistor form gives too small a γ. The relative shortfall is

δ(s) = 1 − γ_R/γ = (1 − Δ)/(1 + √π s).   (9)

It vanishes at s = 0 and as s → ∞, so γ_R/γ tends to 1 in both limits.

THE LARGEST SHORTFALL

Since γ/γ_R = (1 + √π s)E, we look for the maximum of this product. Its derivative is Q(E − M), with

Q = √π + 2s + 2√π s²,   M = (2/√π)(1 + √π s)/Q.

Treating M as L was treated above gives

d/ds [e^(−s²) (E − M)] = e^(−s²) (4/√π)(1 − π + √π s)/Q².

So e^(−s²)(E − M) starts at the positive value 1 − 2/π, falls until s = (π − 1)/√π, and then rises towards zero. On the rising part it is negative, so it changes sign once. The product has a single maximum, located where E = M. Solving that equation numerically gives s = 1.00, where the resistor form is low by 15.6 percent. This value is the same for all α, H, D, c and T.

WHAT LATE READINGS CONTAIN

The two forms agree in ratio at late times, but their reciprocals do not approach each other. By (8), 1/γ approaches a line in √t that passes through the origin, while (7) predicts a parallel line with intercept 1/α. Suppose you read γ₁ at time t₁ and γ₂ at a time four times as long, and extend the straight line through 1/γ against √t back to t = 0. Its intercept is

2/γ₁ − 1/γ₂ = (2Δ₁ − Δ₂)/α,   (10)

because the terms in √t cancel. By (8) this is positive and smaller than √π/(αs₁), with s₁ = (t₁/τ)^(1/2). For large s₁ it is therefore far below 1/α, and taking its reciprocal as α would overestimate α.

What late readings do contain is the product H√D. From 1/E = √π s + Δ it follows that 1 − γ/γ_sol = ΔE, and the bounds on Δ and E give

0 < 1 − γ/γ_sol < 1/(2s²).   (11)

Setting γ = γ_sol in (6) then yields

H√D = γ c (πt)^(1/2)/(4RT),   (12)

which is low by a fraction smaller than 1/(2s²).

READING γ FROM THE CELL

Let the cell have an escape hole of area A_h and an acid surface of area A_s. Take molecular flow, a uniform gas density, a thin-edged hole and walls that take up nothing. With the acid covered, the inflow that maintains n is Q₀ = ncA_h/4. With the acid exposed, premise (a) requires the inflow to be regulated so that n stays the same, and the balance becomes Q(t) = (nc/4)(A_h + γA_s). Hence

γ(t) = (A_h/A_s) [Q(t)/Q₀ − 1].   (13)

ILLUSTRATION: HCl ON 60 WEIGHT PERCENT SULFURIC ACID

Take T = 220 K and m = 36.46 amu, so that c = 357 m/s. The acid is represented by a model liquid with assumed parameters: α = 0.2, H = 20 mol/(m³ Pa) and D = 10⁻⁷ cm²/s. The assumed areas are A_s = 10 cm² and A_h = 0.1 cm². The results below belong to this model.

First, K = HRT = 3.66 × 10⁴, and (3) gives τ = 4.19 × 10⁻⁵ s. The resistor form is at its worst at t = 4.22 × 10⁻⁵ s.

At t₁ = 1 s we have s₁ = 154. Evaluating E from (5) gives γ₁ = 7.30 × 10⁻⁴, and by (13) the inflow must exceed Q₀ by 7.30 percent. At t₂ = 4 s the coefficient is γ₂ = 3.65 × 10⁻⁴ and the excess is 3.65 percent. The resistor form at t₁ gives 7.28 × 10⁻⁴, which is low by 0.36 percent.

Now extend the line through these two values of 1/γ back to t = 0. By (10) the intercept is 0.043, whereas 1/α = 5.00. Read as 1/α, this intercept would give an accommodation coefficient of 23, which is impossible because α cannot exceed 1.

The product H√D fares much better. Obtained from γ₁ through (12), it is low by a fraction smaller than 2.1 × 10⁻⁵. For any larger α, up to 1, s₁ is larger in proportion and this bound is smaller still. In this model, then, readings from t₁ onwards determine H√D.